# Why an arsenic layer closes the dangling bonds of silicon (111): a program that tests the result

```python
"""Arsenic termination of Si(111): result under test.
An outermost atom with V valence electrons and three back bonds keeps V-3
electrons in its outward orbital: one for Si (half filled), two for As (lone pair).
Road 1: sp3s* tight-binding slab with two equal faces, filled by electron count.
Road 2: Hartree-Fock clusters X(SiH3)3, X = Si or As, cut from the surface.
Symbols: a lattice constant, d bond length, lat and h0 lateral and vertical
parts of a back bond, L number of layers. Cluster lengths are in angstrom.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9

# ---------- geometry ----------
a = 5.431
d = np.sqrt(3) * a / 4
lat, h0 = a / np.sqrt(6), d / 3
angles = 2 * np.pi * np.arange(3) / 3
unit = np.array([[np.cos(t), np.sin(t), 0.0] for t in angles])
down_bonds = lat * unit - np.array([0, 0, h0])
assert np.allclose(np.linalg.norm(down_bonds, axis=1), d)
cell = np.array([(down_bonds[0] - down_bonds[1])[:2],
                 (down_bonds[0] - down_bonds[2])[:2]])
area_nm2 = abs(np.linalg.det(cell)) / 100
site_density = 1e14 / area_nm2
assert np.isclose(site_density, 4e14 / (np.sqrt(3) * (a / 10)**2))

# ---------- tight-binding model, energies in eV ----------
E_S, E_P, E_X = -4.2, 1.7, 6.7          # s, p and excited s* levels
V_SS, V_XX, V_XY, V_SP, V_XP = -8.3, 1.7, 4.6, 5.7, 5.4
ss = V_SS / 4
sp, xp = np.sqrt(3) * V_SP / 4, np.sqrt(3) * V_XP / 4
pp_pi = (V_XX - V_XY) / 4
pp_sigma = pp_pi + 3 * V_XY / 4
SHIFT_S, SHIFT_P = -4.0, -2.0           # As levels relative to Si


def hop(bond):
    """Two-centre block; orbital order s, px, py, pz, s*."""
    u = bond / np.linalg.norm(bond)
    block = np.zeros((5, 5))
    block[0, 0] = ss
    block[0, 1:4], block[1:4, 0] = sp * u, -sp * u
    block[4, 1:4], block[1:4, 4] = xp * u, -xp * u
    block[1:4, 1:4] = (pp_pi * np.eye(3)
                       + (pp_sigma - pp_pi) * np.outer(u, u))
    return block


levels = np.array([E_S, E_P, E_P, E_P, E_X])
cubic_bonds = a / 4 * np.array([[1, 1, 1], [1, -1, -1],
                                [-1, 1, -1], [-1, -1, 1]])
bulk = []
for x in np.linspace(0, 1, 101):
    k = np.array([2 * np.pi * x / a, 0, 0])
    off = sum(hop(b) * np.exp(1j * k @ b) for b in cubic_bonds)
    ham = np.block([[np.diag(levels), off],
                    [off.conj().T, np.diag(levels)]])
    bulk.append(np.linalg.eigvalsh(ham))
bulk = np.array(bulk)
bulk_vbm, bulk_cbm = bulk[:, 3].max(), bulk[:, 4].min()
assert abs(bulk_vbm - (E_P - V_XX)) < 1e-8
assert bulk_cbm > bulk_vbm

L = 20
GRID = 6
reciprocal = 2 * np.pi * np.linalg.inv(cell).T
kpoints = [np.array([i, j]) / GRID @ reciprocal
           for i in range(GRID) for j in range(GRID)]


def slab(changed_sites=(), shift_s=SHIFT_S, shift_p=SHIFT_P):
    """Band energies and weights of each state on the two outward hybrids."""
    onsite = np.tile(levels, (L, 1))
    for site in changed_sites:
        onsite[site] += [shift_s, shift_p, shift_p, shift_p, shift_p]
    top = np.zeros(5 * L)
    bottom = np.zeros(5 * L)
    top[0], top[3] = 0.5, np.sqrt(3) / 2
    bottom[5 * L - 5], bottom[5 * L - 2] = 0.5, -np.sqrt(3) / 2
    energies, weights = [], []
    for k in kpoints:
        ham = np.diag(onsite.ravel()).astype(complex)
        tripod = sum(hop(b) * np.exp(1j * k @ b[:2]) for b in down_bonds)
        vertical = hop(np.array([0, 0, -d]))
        for i in range(L - 1):
            block = tripod if i % 2 == 0 else vertical
            p, q = slice(5 * i, 5 * i + 5), slice(5 * i + 5, 5 * i + 10)
            ham[p, q] = block
            ham[q, p] = block.conj().T
        e, c = np.linalg.eigh(ham)
        energies.append(e)
        weights.append((abs(top @ c)**2 + abs(bottom @ c)**2) / 2)
    return np.array(energies), np.array(weights)


def gap(energies, electrons):
    filled = electrons // 2
    return energies[:, filled].min() - energies[:, filled - 1].max()


def occupation(weights, electrons):
    return 2 * weights[:, :electrons // 2].sum(axis=1).mean()


def band_energy(energies, electrons):
    return 2 * energies[:, :electrons // 2].sum(axis=1).mean()


n_si, n_as = 4 * L, 4 * (L - 2) + 2 * 5
e_si, w_si = slab()
e_as, w_as = slab((0, L - 1))
e_deep, w_deep = slab((1, L - 2))
gap_si, gap_as = gap(e_si, n_si), gap(e_as, n_as)
gap_electron_only = gap(e_si, n_as)
gap_shift_only = gap(e_as, n_si)
occ_si, occ_as = occupation(w_si, n_si), occupation(w_as, n_as)
top_as = e_as[:, n_as // 2 - 1].max()
top_electron_only = e_si[:, n_as // 2 - 1].max()
site_preference = (band_energy(e_deep, n_as) - band_energy(e_as, n_as)) / 2
assert gap_si < 0 and gap_shift_only < 0
assert gap_as > 0.2 and gap_electron_only > 0
assert 0.8 < occ_si < 1.2 and occ_as > 1.5
assert top_as < top_electron_only
assert site_preference > 0

# ---------- Hartree-Fock clusters ----------
BASIS = {"Si": "def2-svp", "As": "def2-svp", "O": "def2-svp", "H": "6-31g"}


def cluster(centre, height, extra=None, distance=0.0):
    atoms = [(centre, (0.0, 0.0, height))]
    for t, u in zip(angles, unit):
        position = lat * u
        atoms.append(("Si", tuple(position)))
        atoms.append(("H", tuple(position + np.array([0, 0, -1.48]))))
        for turn in (2 * np.pi / 3, -2 * np.pi / 3):
            s = t + np.pi + turn
            bond = np.array([lat * np.cos(s), lat * np.sin(s), h0]) / d
            atoms.append(("H", tuple(position + 1.48 * bond)))
    if extra:
        atoms.append((extra, (0.0, 0.0, height + distance)))
    return atoms


def solve(atoms, spin=0, guess=None):
    mol = gto.M(atom=atoms, basis=BASIS, spin=spin, verbose=0)
    method = scf.UHF(mol) if spin else scf.RHF(mol)
    method = method.density_fit(auxbasis="def2-universal-jkfit")
    method.conv_tol, method.max_cycle = 1e-8, 80
    method.kernel(dm0=guess)
    if not method.converged:
        method = method.newton()
        method.kernel(method.mo_coeff, method.mo_occ)
    assert method.converged
    return method


def root_overlap(mol):
    value, vector = np.linalg.eigh(mol.intor("int1e_ovlp"))
    return (vector * np.sqrt(value)) @ vector.T


heights = np.array([0.85, 1.00, 1.15])
scan, guess = [], None
for height in heights:
    trial = solve(cluster("As", height), guess=guess)
    guess = trial.make_rdm1()
    scan.append(trial.e_tot)
curve = np.polyfit(heights, scan, 2)
h_as = -curve[1] / (2 * curve[0])
assert curve[0] > 0 and heights[0] < h_as < heights[-1]
bond_as = np.hypot(lat, h_as)
angle_as = np.degrees(2 * np.arcsin(np.sqrt(3) * lat / (2 * bond_as)))

arsenic = solve(cluster("As", h_as), guess=guess)
silicon = solve(cluster("Si", h0), spin=1)

# unpaired spin on the silicon centre
root = root_overlap(silicon.mol)
dm_up, dm_down = silicon.make_rdm1()
first, last = silicon.mol.aoslice_by_atom()[0][2:4]
spin_si = np.diag(root @ (dm_up - dm_down) @ root)[first:last].sum()
assert spin_si > 0.5

# occupied valence orbitals ordered by their share on arsenic:
# eigenvectors of the arsenic population matrix, free of any starting guess
mol = arsenic.mol
n_occ = mol.nelectron // 2
n_valence = (5 + 3 * 4 + 9) // 2
valence = arsenic.mo_coeff[:, n_occ - n_valence:n_occ]
first, last = mol.aoslice_by_atom()[0][2:4]
on_arsenic = (root_overlap(mol) @ valence)[first:last]
share, mixing = np.linalg.eigh(on_arsenic.T @ on_arsenic)
share, orbitals = share[::-1], valence @ mixing[:, ::-1]
n_lone = int((share > 0.75).sum())
is_bond = (share > 0.25) & (share <= 0.75)
n_bond = int(is_bond.sum())
assert n_lone == 1 and n_bond == 3, f"arsenic shares: {share.round(3)}"
z_matrix = mol.intor("int1e_r")[2]
centroid = orbitals[:, 0] @ z_matrix @ orbitals[:, 0]
outward_nm = centroid * BOHR_NM - h_as / 10
assert outward_nm > 0

# a spin-broken start must return to the closed shell
broken = scf.UHF(mol).density_fit(auxbasis="def2-universal-jkfit")
broken.with_df = arsenic.with_df
broken.conv_tol, broken.max_cycle = 1e-9, 100
starts = []
for sign in (1, -1):
    c = arsenic.mo_coeff[:, :n_occ].copy()
    c[:, -1] = (np.cos(0.5) * arsenic.mo_coeff[:, n_occ - 1]
                + sign * np.sin(0.5) * arsenic.mo_coeff[:, n_occ])
    starts.append(c @ c.T)
broken.kernel(dm0=np.array(starts))
spin_squared = broken.spin_square()[0]
assert broken.converged and abs(spin_squared) < 1e-2, f"{spin_squared}"
assert abs(broken.e_tot - arsenic.e_tot) < 1e-5

# does a hydrogen atom bind to the centre?
SI_H, AS_H, AS_O = 1.48, 1.52, 1.65
hydrogen = solve([("H", (0, 0, 0))], spin=1)
si_h = solve(cluster("Si", h0, "H", SI_H))
as_h = solve(cluster("As", h_as, "H", AS_H), spin=1)
bind_si = (silicon.e_tot + hydrogen.e_tot - si_h.e_tot) * HARTREE_EV
bind_as = (arsenic.e_tot + hydrogen.e_tot - as_h.e_tot) * HARTREE_EV
assert bind_si > 2 and bind_as < 1, f"H binding: {bind_si}, {bind_as} eV"

# neglected effect: oxygen attack on the lone pair
oxygen = solve([("O", (0, 0, 0))], spin=2)
as_o = solve(cluster("As", h_as, "O", AS_O))
bind_o = (arsenic.e_tot + oxygen.e_tot - as_o.e_tot) * HARTREE_EV

# ---------- gate-stack numbers ----------
missing, eot_nm = 1e-3, 1.0
lost, depth_nm = 0.01, 10.0
left_over = missing * site_density
capacitance = 3.9 * const.epsilon_0 / (eot_nm * 1e-9)
shift_mv = 1e3 * const.e * left_over * 1e4 / capacitance
donors = lost * site_density / (depth_nm * 1e-7)

print(f"Lattice constant: {a/10:.4f} nm")
print(f"Si-Si bond length: {d/10:.4f} nm")
print(f"Area of 1x1 cell: {area_nm2:.4f} nm^2")
print(f"Outermost atoms: {site_density:.3e} cm^-2")
print(f"TB levels s, p, s*: {E_S}, {E_P}, {E_X} eV")
print(f"TB Vss, Vxx, Vxy: {V_SS}, {V_XX}, {V_XY} eV")
print(f"TB Vsp, Vs*p: {V_SP}, {V_XP} eV")
print(f"As level shifts s, p: {SHIFT_S}, {SHIFT_P} eV")
print(f"Slab layers: {L}; k points: {len(kpoints)}")
print(f"Electrons per slab cell, Si / As faces: {n_si} / {n_as}")
print(f"Model bulk gap: {bulk_cbm-bulk_vbm:.2f} eV")
print(f"Slab gap, Si faces (negative = overlap): {gap_si:.2f} eV")
print(f"Slab gap, As faces: {gap_as:.2f} eV")
print(f"Slab gap, extra electron only: {gap_electron_only:.2f} eV")
print(f"Slab gap, level shift only: {gap_shift_only:.2f} eV")
print(f"Outward hybrid occupation, Si: {occ_si:.2f} electrons")
print(f"Outward hybrid occupation, As: {occ_as:.2f} electrons")
print(f"Top filled level - bulk VBM, As: {top_as-bulk_vbm:.2f} eV")
print("Top filled level - bulk VBM, extra electron only: "
      f"{top_electron_only-bulk_vbm:.2f} eV")
print(f"Slab gap, As one layer deeper: {gap(e_deep, n_as):.2f} eV")
print("Top Si hybrid occupation, As one layer deeper: "
      f"{occupation(w_deep, n_as):.2f} electrons")
print(f"Band energy, deeper - outermost: {site_preference:.2f} eV per As")
print(f"HF height of As above Si neighbours: {h_as/10:.4f} nm")
print(f"Ideal height of Si above neighbours: {h0/10:.4f} nm")
print(f"HF As-Si bond length: {bond_as/10:.4f} nm")
print(f"HF Si-As-Si angle: {angle_as:.1f} degrees")
print(f"Unpaired spin on Si centre: {spin_si:.2f} electrons")
print(f"As cluster <S^2> after broken start: {abs(spin_squared):.4f}")
print(f"Occupied orbitals on As: {n_bond} back-bond, {n_lone} lone pair")
print(f"As share of lone pair: {share[0]:.2f}")
print("As shares of back-bond orbitals: "
      + ", ".join(f"{value:.2f}" for value in share[is_bond]))
print(f"Largest As share of any other valence orbital: {share[4]:.2f}")
print(f"Lone-pair centroid outside As nucleus: {outward_nm:.4f} nm")
print(f"Chosen Si-H, As-H, As-O: {SI_H/10}, {AS_H/10}, {AS_O/10} nm")
print(f"HF binding of H to Si centre: {bind_si:.2f} eV")
print(f"HF binding of H to As centre: {bind_as:.2f} eV")
print(f"HF binding of O to As centre: {bind_o:.2f} eV")
print(f"Chosen missing As fraction: {missing:.3f}")
print(f"Remaining dangling bonds: {left_over:.2e} cm^-2")
print(f"Equivalent oxide thickness: {eot_nm:.1f} nm")
print(f"Gate capacitance: {capacitance*100:.2f} uF/cm^2")
print(f"Voltage shift at one charge each: {shift_mv:.1f} mV")
print(f"Chosen As loss: {100*lost:.0f} % over {depth_nm:.0f} nm")
print(f"Donor density from lost As: {donors:.2e} cm^-3")
print("ALL CHECKS PASSED")
```

Printed output:

```
Lattice constant: 0.5431 nm
Si-Si bond length: 0.2352 nm
Area of 1x1 cell: 0.1277 nm^2
Outermost atoms: 7.830e+14 cm^-2
TB levels s, p, s*: -4.2, 1.7, 6.7 eV
TB Vss, Vxx, Vxy: -8.3, 1.7, 4.6 eV
TB Vsp, Vs*p: 5.7, 5.4 eV
As level shifts s, p: -4.0, -2.0 eV
Slab layers: 20; k points: 36
Electrons per slab cell, Si / As faces: 80 / 82
Model bulk gap: 1.13 eV
Slab gap, Si faces (negative = overlap): -0.88 eV
Slab gap, As faces: 0.95 eV
Slab gap, extra electron only: 0.05 eV
Slab gap, level shift only: -1.61 eV
Outward hybrid occupation, Si: 0.95 electrons
Outward hybrid occupation, As: 1.70 electrons
Top filled level - bulk VBM, As: 0.06 eV
Top filled level - bulk VBM, extra electron only: 1.14 eV
Slab gap, As one layer deeper: -0.75 eV
Top Si hybrid occupation, As one layer deeper: 1.18 electrons
Band energy, deeper - outermost: 1.09 eV per As
HF height of As above Si neighbours: 0.0959 nm
Ideal height of Si above neighbours: 0.0784 nm
HF As-Si bond length: 0.2416 nm
HF Si-As-Si angle: 105.3 degrees
Unpaired spin on Si centre: 0.94 electrons
As cluster <S^2> after broken start: 0.0000
Occupied orbitals on As: 3 back-bond, 1 lone pair
As share of lone pair: 0.93
As shares of back-bond orbitals: 0.57, 0.55, 0.55
Largest As share of any other valence orbital: 0.01
Lone-pair centroid outside As nucleus: 0.0548 nm
Chosen Si-H, As-H, As-O: 0.148, 0.152, 0.16499999999999998 nm
HF binding of H to Si centre: 2.96 eV
HF binding of H to As centre: -1.82 eV
HF binding of O to As centre: 0.06 eV
Chosen missing As fraction: 0.001
Remaining dangling bonds: 7.83e+11 cm^-2
Equivalent oxide thickness: 1.0 nm
Gate capacitance: 3.45 uF/cm^2
Voltage shift at one charge each: 36.3 mV
Chosen As loss: 1 % over 10 nm
Donor density from lost As: 7.83e+18 cm^-3
ALL CHECKS PASSED
```
